**Kubo-Greenwood sum with and without near-degenerate pairs**

The program evaluates $\mathrm{Re}\,\sigma=(e^2\hbar/\Omega)\sum Q_{mn}|v_{mn}|^2\,\Gamma/[(\hbar\omega-E_n+E_m)^2+\Gamma^2]$, where $E_n$ are levels, $v_{mn}$ velocity matrix elements, $\Omega$ the volume and $\Gamma$ the relaxation energy. The factor $Q_{mn}=(f_m-f_n)/(E_n-E_m)$, with Fermi occupations $f$, is replaced by $-df/dE$ for gaps below $3\times10^{-5}k_BT$. It asserts the accuracy of this quotient against 40-digit arithmetic. For a two-band chain it asserts that the sum agrees with a density matrix propagated in time under a weak oscillating field, and that the Drude weight agrees with the band curvature. Further assertions show that real ring states carry the Drude weight off the diagonal, and that in a weakly disordered ring a discard window of 0.05, unlike the tiny switch, removes most of the dc response. For a metal with rough rubidium-like inputs, the output gives a dc conductivity of about $8.14\times10^4$ S/cm, which falls to 0.29 S/cm when the near pairs are discarded. The Drude and interband shares of the sum rule add to 1.0008, and the program also prints mesh and basis shifts and the sizes of several neglected effects.

## Check in Python

```python
"""Kubo-Greenwood conductivity with a safe treatment of near-degenerate pairs.

Result under test, for a clean crystal with relaxation energy Gamma:
  Re sigma(w) = (e^2 hbar / volume) * sum over ordered pairs m,n of
                Q_mn |v_mn|^2 Gamma / ((hbar w - E_n + E_m)^2 + Gamma^2)
  Q_mn = (f_m - f_n)/(E_n - E_m), replaced by -df/dE when E_n is close to E_m.
Discarding the near-degenerate pairs removes the intraband (Drude) peak.
E: level energy, f: Fermi occupation, v: velocity matrix, mu: chemical
potential, kT: thermal energy. The chain tests use hbar = e = cell length = 1
and spinless electrons; the metal example uses eV and nm and counts spin.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

SWITCH = 3e-5  # pairs closer than SWITCH*kT use the Fermi derivative


def fermi(energy, mu, kT):
    return expit((mu - energy) / kT)


def minus_fermi_slope(energy, mu, kT):
    x = (energy - mu) / kT
    return expit(x) * expit(-x) / kT


def occupation_quotient(levels, mu, kT):
    """Return gaps E_n - E_m, quotients Q_mn and the near-degenerate mask."""
    first, second = levels[..., :, None], levels[..., None, :]
    gap = second - first
    near = np.abs(gap) < SWITCH * kT
    occ = fermi(levels, mu, kT)
    quotient = (occ[..., :, None] - occ[..., None, :]) / np.where(near, 1.0, gap)
    middle = 0.5 * (first + second)
    quotient[near] = minus_fermi_slope(middle[near], mu, kT)
    return gap, quotient, near


def kubo_greenwood(levels, speed2, weights, omegas, gamma, mu, kT, window=None):
    """Split the sum into discardable pairs and the rest.

    Returns (sigma_near, sigma_rest, weight_near, weight_rest).
    The discard window defaults to the near-degenerate mask.
    """
    sigma = np.zeros((2, len(omegas)))
    weight = np.zeros(2)
    for start in range(0, len(levels), 1000):
        part = slice(start, start + 1000)
        gap, quotient, near = occupation_quotient(levels[part], mu, kT)
        if window is not None:
            near = np.abs(gap) < window
        strength = weights[part, None, None] * quotient * speed2[part]
        for row, mask in enumerate((near, ~near)):
            s, g = strength[mask], gap[mask]
            weight[row] += s.sum()
            for col, omega in enumerate(omegas):
                sigma[row, col] += np.sum(s * gamma / ((omega - g)**2 + gamma**2))
    return sigma[0], sigma[1], weight[0], weight[1]


# ---------- accuracy of the quotient, against 40-digit arithmetic ----------
mp.mp.dps = 40


def precise_quotient(a, b):
    a, b = mp.mpf(float(a)), mp.mpf(float(b))
    return (1 / (1 + mp.exp(a)) - 1 / (1 + mp.exp(b))) / (b - a)


worst_safe, worst_naive = 0.0, 0.0
for distance in (1e-13, 1e-9, 1e-6, 2.9e-5, 3.1e-5, 1e-3, 0.3):
    for base in np.linspace(-3.05, 3.05, 30):
        pair = np.array([base, base + distance])
        reference = precise_quotient(*pair)
        safe = occupation_quotient(pair, 0.0, 1.0)[1][0, 1]
        worst_safe = max(worst_safe, abs(float(safe - reference)))
        if distance == 1e-13:
            occ = fermi(pair, 0.0, 1.0)
            naive = (occ[0] - occ[1]) / (pair[1] - pair[0])
            worst_naive = max(worst_naive, abs(float(naive - reference)))
assert worst_safe < 5e-11
assert worst_naive > 1e-5

trial_gap = 0.01
slope_error = []
for middle in (0.0, 14.0):
    exact = precise_quotient(middle - trial_gap / 2, middle + trial_gap / 2)
    slope = mp.exp(middle) / (1 + mp.exp(middle))**2
    slope_error.append(float((exact - slope) / slope) / trial_gap**2)
assert abs(slope_error[0] + 1 / 48) < 1e-5
assert abs(slope_error[1] - 1 / 24) < 1e-5

# ---------- two-band chain: Bloch states ----------
HOP_A, HOP_B = 1.0, 0.6
CHAIN_MU, CHAIN_KT, CHAIN_GAMMA, CELLS = 0.9, 0.1, 0.2, 200


def off_diagonal(element):
    matrix = np.zeros((len(element), 2, 2), complex)
    matrix[:, 0, 1], matrix[:, 1, 0] = element, element.conj()
    return matrix


def chain_elements(k):
    """Off-diagonal elements of H(k) and of dH/dk; sites are half a cell apart."""
    right, left = HOP_A * np.exp(0.5j * k), HOP_B * np.exp(-0.5j * k)
    return right + left, 0.5j * (right - left)


k_chain = 2 * np.pi * np.arange(CELLS) / CELLS
h_chain, dh_chain = chain_elements(k_chain)
e_chain, u_chain = np.linalg.eigh(off_diagonal(h_chain))
v_chain = u_chain.conj().transpose(0, 2, 1) @ off_diagonal(dh_chain) @ u_chain
chain_omegas = [0.0, 0.2, 2.5]
chain_near, chain_rest, chain_drude, chain_inter = kubo_greenwood(
    e_chain, np.abs(v_chain)**2, np.full(CELLS, 1 / CELLS), chain_omegas,
    CHAIN_GAMMA, CHAIN_MU, CHAIN_KT)
chain_total = chain_near + chain_rest

# Drude weight from the curvature of the bands, by finite differences
step = 1e-3
band = [np.linalg.eigvalsh(off_diagonal(chain_elements(k_chain + s)[0]))
        for s in (-step, 0.0, step)]
curvature = (band[0] - 2 * band[1] + band[2]) / step**2
curvature_weight = np.sum(fermi(band[1], CHAIN_MU, CHAIN_KT) * curvature) / CELLS
assert abs(curvature_weight / chain_drude - 1) < 1e-4

# full sum rule: trace of f(H) times the second k-derivative of H
h_second = (chain_elements(k_chain + step)[1]
            - chain_elements(k_chain - step)[1]) / (2 * step)
f_matrix = (u_chain * fermi(e_chain, CHAIN_MU, CHAIN_KT)[:, None, :]
            ) @ u_chain.conj().transpose(0, 2, 1)
sum_rule = np.einsum('kij,kji->', f_matrix, off_diagonal(h_second)).real / CELLS
assert abs(sum_rule / (chain_drude + chain_inter) - 1) < 1e-5


# ---------- the same chain driven in time by a weak oscillating field ----------
def driven_conductivity(omega, field=5e-4, cells=60):
    k = 2 * np.pi * np.arange(cells) / cells
    period = 2 * np.pi / omega
    steps = int(np.ceil(period / 0.06))
    dt = period / steps
    waiting = int(np.ceil(16 / CHAIN_GAMMA / period)) * steps

    def shifted(t):
        return chain_elements(k - field / omega * np.sin(omega * t))

    def equilibrium(h):
        size = np.abs(h)
        top = fermi(size, CHAIN_MU, CHAIN_KT)
        bottom = fermi(-size, CHAIN_MU, CHAIN_KT)
        return (off_diagonal((top - bottom) / (2 * size) * h)
                + ((top + bottom) / 2)[:, None, None] * np.eye(2))

    def rate(t, rho):
        h = shifted(t)[0]
        ham = off_diagonal(h)
        return (-1j * (ham @ rho - rho @ ham)
                - CHAIN_GAMMA * (rho - equilibrium(h)))

    rho = equilibrium(shifted(0.0)[0])
    in_phase = 0.0
    for count in range(waiting + steps):
        t = count * dt
        if count >= waiting:
            velocity = off_diagonal(shifted(t)[1])
            current = -np.einsum('kij,kji->', rho, velocity).real / cells
            in_phase += 2 * current * np.cos(omega * t) / steps
        r1 = rate(t, rho)
        r2 = rate(t + dt / 2, rho + dt / 2 * r1)
        r3 = rate(t + dt / 2, rho + dt / 2 * r2)
        r4 = rate(t + dt, rho + dt * r3)
        rho = rho + dt / 6 * (r1 + 2 * r2 + 2 * r3 + r4)
    return in_phase / field


driven = [driven_conductivity(w) for w in chain_omegas[1:]]
for value, formula in zip(driven, chain_total[1:]):
    assert abs(value / formula - 1) < 3e-3
assert chain_rest[1] < 0.1 * driven[0]


# ---------- the same chain as a ring with real eigenstates ----------
def ring(disorder):
    """Levels and squared velocity elements of a ring, from real space."""
    sites = 2 * CELLS
    here = np.arange(sites)
    there = (here + 1) % sites
    hop = np.where(here % 2 == 0, HOP_A, HOP_B)
    ham = np.diag(disorder * (np.random.default_rng(1).random(sites) - 0.5))
    ham[here, there] = ham[there, here] = hop
    flow = np.zeros((sites, sites))  # velocity divided by the imaginary unit
    flow[here, there], flow[there, here] = 0.5 * hop, -0.5 * hop
    levels, states = np.linalg.eigh(ham)
    return levels[None], ((states.T @ flow @ states)**2)[None]


one_cell = np.array([1 / CELLS])
chain_settings = ([0.0], CHAIN_GAMMA, CHAIN_MU, CHAIN_KT)
e_ring, s_ring = ring(0.0)
ring_clean = kubo_greenwood(e_ring, s_ring, one_cell, *chain_settings)
ring_diagonal = np.sum(minus_fermi_slope(e_ring[0], CHAIN_MU, CHAIN_KT)
                       * np.diag(s_ring[0])) / CELLS
assert abs(ring_clean[2] / chain_drude - 1) < 1e-7
assert ring_diagonal < 1e-12 * chain_drude

DISORDER, WIDE_WINDOW = 0.1, 0.05
e_rough, s_rough = ring(DISORDER)
ring_rough = kubo_greenwood(e_rough, s_rough, one_cell, *chain_settings)
ring_wide = kubo_greenwood(e_rough, s_rough, one_cell, *chain_settings,
                           window=WIDE_WINDOW)
rough_dc = ring_rough[0][0] + ring_rough[1][0]
assert ring_rough[2] < 1e-3 * chain_drude
assert abs(rough_dc / chain_total[0] - 1) < 0.05
assert ring_wide[1][0] < 0.15 * rough_dc

# ---------- bcc nearly-free-electron metal, rubidium-like inputs ----------
LATTICE, V110, TEMPERATURE, GAMMA = 0.56, 0.25, 250.0, 0.025  # nm, eV, K, eV
KT = const.k * TEMPERATURE / const.e
KINETIC = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # eV nm^2
DENSITY = 2 / LATTICE**3  # electrons per nm^3, one per atom
TO_S_PER_CM = const.e**2 / const.hbar * 1e7
OMEGAS = [0.0, 0.025, 0.1, 0.3, 0.6]  # photon energies, eV


def metal(mesh, shell, v200=0.0, omegas=(0.0,)):
    """Conductivity of the metal on a midpoint mesh of the Brillouin zone."""
    odd = 2 * np.arange(mesh) + 1
    x, y, z = np.meshgrid(odd, odd, odd, indexing='ij')
    wedge = (x >= y) & (y >= z) & (x + y <= 2 * mesh)
    x, y, z = x[wedge], y[wedge], z[wedge]
    equal = (x == y).astype(int) + (y == z)
    copies = 8 * np.array([6, 3, 1])[equal]
    images = 1 + (x + y == 2 * mesh) + (x + z == 2 * mesh) + (y + z == 2 * mesh)
    share = copies / images
    assert abs(share.sum() / (2 * mesh**3) - 1) < 1e-12
    weights = 2 * DENSITY * share / share.sum()  # spin; one atom per cell

    grid = np.array(np.meshgrid(*[np.arange(-3, 4)] * 3)).reshape(3, -1).T
    waves = grid[(grid.sum(1) % 2 == 0) & ((grid**2).sum(1) <= shell)]
    difference = ((waves[:, None] - waves[None])**2).sum(-1)
    potential = V110 * (difference == 2) + v200 * (difference == 4)
    k = np.stack([x, y, z], axis=1) / (2 * mesh)
    momentum = 2 * np.pi / LATTICE * (k[:, None, :] + waves[None])
    ham = np.repeat(potential[None].astype(float), len(k), axis=0)
    index = np.arange(len(waves))
    ham[:, index, index] += KINETIC * (momentum**2).sum(-1)
    levels, states = np.linalg.eigh(ham)
    speed2 = np.zeros_like(ham)  # direction average of (hbar v)^2
    for axis in range(3):
        hbar_v = states.transpose(0, 2, 1) @ (
            2 * KINETIC * momentum[:, :, axis, None] * states)
        speed2 += hbar_v**2 / 3

    def excess(mu):
        return np.sum(weights[:, None] * fermi(levels, mu, KT)) / DENSITY - 1
    mu = brentq(excess, 0.5, 4.0, xtol=1e-12)
    near, rest, w_near, w_rest = kubo_greenwood(
        levels, speed2, weights, omegas, GAMMA, mu, KT)
    states_at_mu = np.sum(weights[:, None] * minus_fermi_slope(levels, mu, KT))
    free = 2 * KINETIC * DENSITY
    return {'near': near * TO_S_PER_CM, 'rest': rest * TO_S_PER_CM,
            'drude': w_near / free, 'inter': w_rest / free,
            'fermi': mu - levels.min(), 'points': len(k), 'waves': len(waves),
            'hbar_v': np.sqrt(3 * w_near / states_at_mu)}


main = metal(72, 4, omegas=OMEGAS)
coarse = metal(60, 4)
small = metal(48, 4)
large_basis = metal(48, 6)
extra_potential = metal(48, 4, v200=V110)

full = main['near'] + main['rest']
mesh_shift = coarse['near'][0] / main['near'][0] - 1
basis_shift = large_basis['near'][0] / small['near'][0] - 1
potential_shift = extra_potential['near'][0] / small['near'][0] - 1
assert abs(main['drude'] + main['inter'] - 1) < 5e-3
assert abs(mesh_shift) < 0.01
assert abs(basis_shift) < 0.01
assert main['rest'][0] < 1e-3 * full[0]

# sizes of effects that the model leaves out
tau = const.hbar / (GAMMA * const.e)
free_dc = DENSITY * 1e27 * const.e**2 * tau / const.m_e / 100
mean_free_path = main['hbar_v'] / GAMMA
probe = 1 / tau  # angular frequency at which the field penetration is taken
sigma_complex = full[0] * 100 / (1 - 1j * probe * tau)
index_complex = np.sqrt(1 + 1j * sigma_complex / (const.epsilon_0 * probe))
depth = const.c / (probe * index_complex.imag) * 1e9
SPREAD = 0.3  # relative half-width of a uniform spread of scattering rates
spread_gain = np.log((1 + SPREAD) / (1 - SPREAD)) / (2 * SPREAD) - 1
WARMER = 300.0
warm_loss = 1 - TEMPERATURE / WARMER  # rate taken proportional to temperature

print(f"switch to Fermi derivative below gap/kT = {SWITCH:.1e}")
print(f"largest sampled error, safe quotient (times kT): {worst_safe:.1e}")
print(f"largest sampled error, naive quotient at gap 1e-13 kT: {worst_naive:.1e}")
print(f"derivative error/(gap/kT)^2 at mu: {slope_error[0]:.5f}")
print(f"derivative error/(gap/kT)^2 in tail: {slope_error[1]:.5f}")
print("CHAIN (hbar = e = cell length = 1, energies in larger hopping)")
print(f"hoppings {HOP_A}, {HOP_B}; mu {CHAIN_MU}; kT {CHAIN_KT}; "
      f"Gamma {CHAIN_GAMMA}; cells {CELLS}")
print(f"Drude weight, near pairs: {chain_drude:.6f}")
print(f"Drude weight, band curvature: {curvature_weight:.6f}")
print(f"interband weight: {chain_inter:.6f}")
print(f"full weight from sum rule: {sum_rule:.6f}")
for w, a, b, c in zip(chain_omegas[1:], driven, chain_total[1:], chain_rest[1:]):
    print(f"w={w}: driven {a:.5f}, full sum {b:.5f}, near discarded {c:.5f}")
print(f"ring, real states: near-pair weight {ring_clean[2]:.6f}")
print(f"ring, real states: diagonal-only weight {ring_diagonal:.1e}")
print(f"clean dc conductivity: {chain_total[0]:.5f}")
print(f"disorder width {DISORDER}: dc conductivity {rough_dc:.5f}")
print(f"  after discarding gaps below switch: {ring_rough[1][0]:.5f}")
print(f"  after discarding gaps below {WIDE_WINDOW}: {ring_wide[1][0]:.5f}")
print("METAL (rough rubidium-like inputs)")
print(f"lattice constant {LATTICE} nm, potential coefficient {V110} eV")
print(f"temperature {TEMPERATURE:.0f} K, kT {KT:.5f} eV, Gamma {GAMMA} eV")
print(f"electron density {DENSITY:.3f} nm^-3, lifetime {tau * 1e15:.2f} fs")
print(f"mesh 72: {main['points']} wedge points, {main['waves']} plane waves")
print(f"chemical potential above lowest mesh level: {main['fermi']:.4f} eV")
print(f"Drude share of n/m: {main['drude']:.4f}")
print(f"interband share of n/m: {main['inter']:.4f}")
print(f"sum of shares (ideal 1): {main['drude'] + main['inter']:.4f}")
print("photon energy (eV): full sum, near pairs discarded (S/cm)")
for w, a, b in zip(OMEGAS, full, main['rest']):
    print(f"  {w:.3f}: {a:.1f}, {b:.3f}")
print(f"dc resistivity: {1e6 / full[0]:.3f} microohm cm")
print(f"free-electron dc conductivity: {free_dc:.1f} S/cm")
print(f"dc shift, mesh 72 to 60: {100 * mesh_shift:.3f} %")
print(f"dc shift, {small['waves']} to {large_basis['waves']} waves (mesh 48): "
      f"{100 * basis_shift:.3f} %")
print("NEGLECTED EFFECTS")
print(f"second potential coefficient {V110} eV: dc {100 * potential_shift:.2f} %")
print(f"rate spread +-{100 * SPREAD:.0f} % at fixed mean: "
      f"dc +{100 * spread_gain:.2f} %")
print(f"rate rise from {TEMPERATURE:.0f} to {WARMER:.0f} K: "
      f"dc -{100 * warm_loss:.1f} %")
print(f"mean free path: {mean_free_path:.2f} nm")
print(f"field penetration depth at photon energy Gamma: {depth:.1f} nm")
print(f"path/depth (nonlocality): {mean_free_path / depth:.3f}")
print("finished without a failed check")
```

Running it gives:

```
switch to Fermi derivative below gap/kT = 3.0e-05
largest sampled error, safe quotient (times kT): 4.3e-12
largest sampled error, naive quotient at gap 1e-13 kT: 1.1e-03
derivative error/(gap/kT)^2 at mu: -0.02083
derivative error/(gap/kT)^2 in tail: 0.04167
CHAIN (hbar = e = cell length = 1, energies in larger hopping)
hoppings 1.0, 0.6; mu 0.9; kT 0.1; Gamma 0.2; cells 200
Drude weight, near pairs: 0.179795
Drude weight, band curvature: 0.179795
interband weight: 0.038007
full weight from sum rule: 0.217802
w=0.2: driven 0.45173, full sum 0.45173, near discarded 0.00225
w=2.5: driven 0.03019, full sum 0.03019, near discarded 0.02447
ring, real states: near-pair weight 0.179795
ring, real states: diagonal-only weight 1.6e-36
clean dc conductivity: 0.90109
disorder width 0.1: dc conductivity 0.89476
  after discarding gaps below switch: 0.89476
  after discarding gaps below 0.05: 0.01374
METAL (rough rubidium-like inputs)
lattice constant 0.56 nm, potential coefficient 0.25 eV
temperature 250 K, kT 0.02154 eV, Gamma 0.025 eV
electron density 11.388 nm^-3, lifetime 26.33 fs
mesh 72: 16872 wedge points, 19 plane waves
chemical potential above lowest mesh level: 1.8148 eV
Drude share of n/m: 0.9636
interband share of n/m: 0.0372
sum of shares (ideal 1): 1.0008
photon energy (eV): full sum, near pairs discarded (S/cm)
  0.000: 81416.1, 0.288
  0.025: 40708.2, 0.288
  0.100: 4789.5, 0.291
  0.300: 561.8, 0.312
  0.600: 141.5, 0.409
dc resistivity: 12.283 microohm cm
free-electron dc conductivity: 84493.5 S/cm
dc shift, mesh 72 to 60: -0.397 %
dc shift, 19 to 43 waves (mesh 48): -0.077 %
NEGLECTED EFFECTS
second potential coefficient 0.25 eV: dc 0.56 %
rate spread +-30 % at fixed mean: dc +3.17 %
rate rise from 250 to 300 K: dc -16.7 %
mean free path: 20.43 nm
field penetration depth at photon energy Gamma: 65.3 nm
path/depth (nonlocality): 0.313
finished without a failed check
```
